# Maximum Density of Three-Dimensional Islands under Complete Condensation: a numerical check

```python
# Result under test: the maximum density of three-dimensional islands under
# complete condensation scales as (F/D)**(i/(i+2.5)) when D/F is large.
# F: flux, D: adatom diffusion coefficient, i: critical cluster size,
# n: island density, Z: island coverage, theta = F*t: deposited dose,
# s: island volume / radius**3, omega: atomic volume, K: nucleation constant.
# Lattice units (site spacing a = 1, dose in atoms per site) are used in the
# rate equations; the worked example is converted to nm, s, eV and K.
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree

PI = np.pi
RULES = {m: np.polynomial.legendre.leggauss(m) for m in (40, 80)}


def cell_moment(Z, power, nodes=40):
    """Integral over the free cell of (reduced adatom profile)**power."""
    q, w = RULES[nodes]
    t = 0.5 * (q + 1)
    x = Z + (1 - Z) * t**3
    profile = np.log(x / Z) - (x - Z)
    return np.sum(0.5 * w * 3 * t**2 * (1 - Z) * profile**power)


def peak_coverage(i, nodes=40):
    """Coverage at maximum density from the parameter-free equations."""
    def log_growth(y):
        Z = min(np.exp(y[0]), 0.99)
        return np.exp(y[1]) * cell_moment(Z, i + 1, nodes) - 4 * Z / 3

    def rhs(_, y):
        g = log_growth(y)
        return [2 / 3 + g / 3, 1 - (i + 2) * g]

    def maximum(_, y):
        return log_growth(y)
    maximum.terminal = True
    maximum.direction = -1
    Z0 = 1e-8
    W0 = 1 / ((i + 2) * cell_moment(Z0, i + 1, nodes))
    sol = solve_ivp(rhs, (0, 60), [np.log(Z0), np.log(W0)],
                    rtol=1e-9, atol=1e-10, events=maximum)
    assert len(sol.y_events[0]) == 1
    return float(np.exp(sol.y_events[0][0][0]))


def peak_density(i, ratio, K, omega, s, nodes=40):
    """Derived formula; ratio = D/F in lattice units."""
    Z = peak_coverage(i, nodes)
    front = 3 * s * np.sqrt(Z) / (4 * PI**1.5 * omega)
    gain = K * cell_moment(Z, i + 1, nodes) / (4 * PI)**(i + 1)
    return (front * gain)**(1 / (i + 2.5)) * ratio**(-i / (i + 2.5))


def full_kinetics(i, ratio, K, omega, s, flat=False):
    """Integrate adatoms, islands and stored atoms from a bare surface."""
    p = 1.0 if flat else 2 / 3
    c = 1.0 if flat else PI * (omega / s)**(2 / 3)

    def rates(y):
        adatoms, n, stored = np.exp(y)
        Z = min(c * n**(1 - p) * stored**p, 0.99)
        g0 = cell_moment(Z, 1)
        nucleation = (K * ratio * adatoms**(i + 1)
                      * cell_moment(Z, i + 1) / g0**(i + 1))
        capture = ratio * adatoms * (1 - Z) * 4 * PI * n / g0
        growth = Z + capture
        loss = 2 * n * p * Z * growth / stored
        return adatoms, n, stored, Z, nucleation, capture, growth, loss

    def rhs(L, y):
        ad, n, stored, Z, nuc, cap, growth, loss = rates(y)
        return np.exp(L) * np.array([(1 - Z - cap - (i + 1) * nuc) / ad,
                                     (nuc - loss) / n,
                                     (growth + (i + 1) * nuc) / stored])

    def maximum(L, y):
        return rhs(L, y)[1]
    maximum.terminal = True
    maximum.direction = -1
    start = 0.01 * (K * ratio**2)**(-1 / (i + 3))
    n0 = K * ratio * start**(i + 2) / (i + 2)
    sol = solve_ivp(rhs, (np.log(start), np.log(1e6)),
                    np.log([start, n0, (i + 1) * n0]), method="LSODA",
                    rtol=1e-8, atol=1e-9, events=maximum)
    assert len(sol.y_events[0]) == 1
    end = sol.y_events[0][0]
    return float(np.exp(end[1])), float(rates(end)[3])


def trimer_ratio(z, bond_factor):
    """Trimer density / monomer density**3 by lattice-gas enumeration."""
    size = 4
    sites = [(a, b) for a in range(size) for b in range(size)]
    near = [{((a + 1) % size) * size + b, ((a - 1) % size) * size + b,
             a * size + (b + 1) % size, a * size + (b - 1) % size}
            for a, b in sites]
    total = ones = threes = 0.0
    for number in range(5):
        for state in itertools.combinations(range(size**2), number):
            left = set(state)
            bonds = sum(len(near[k] & left) for k in state) // 2
            weight = z**number * bond_factor**bonds
            sizes = []
            while left:
                stack = [left.pop()]
                members = 0
                while stack:
                    k = stack.pop()
                    members += 1
                    new = near[k] & left
                    left -= new
                    stack.extend(new)
                sizes.append(members)
            total += weight
            ones += weight * sizes.count(1)
            threes += weight * sizes.count(3)
    return (threes / total / size**2) / (ones / total / size**2)**3


def finite_volume_moment(Z, power, cells=600):
    """Same cell integral from a discretized radial diffusion problem."""
    face = np.linspace(np.sqrt(Z), 1, cells + 1)
    h = face[1] - face[0]
    mid = 0.5 * (face[1:] + face[:-1])
    A = np.zeros((cells, cells))
    for k in range(cells):
        if k > 0:
            A[k, k] += face[k] / h
            A[k, k - 1] -= face[k] / h
        else:
            A[k, k] += 2 * face[k] / h
        if k < cells - 1:
            A[k, k] += face[k + 1] / h
            A[k, k + 1] -= face[k + 1] / h
    density = np.linalg.solve(A, mid * h)
    return np.sum((4 * density)**power * 2 * mid * h)


def merging_simulation(count, coverages, seed):
    """Surviving fractions of random islands that grow and merge."""
    def dose_at(Z):
        return (Z / PI)**1.5 / np.sqrt(count * (1 - 2 * Z / 3)**3)
    pos = np.random.default_rng(seed).random((count, 2))
    dose = dose_at(1e-3)
    volume = np.full(count, dose / count)
    survivors = []
    for target in map(dose_at, coverages):
        while dose < target:
            new = min(1.12 * dose, target)
            volume = volume + (new - dose) / len(volume)
            dose = new
            while True:
                r = np.cbrt(volume)
                tree = cKDTree(pos, boxsize=1.0)
                pairs = tree.query_pairs(2 * r.max(), output_type="ndarray")
                if len(pairs) == 0:
                    break
                d = pos[pairs[:, 0]] - pos[pairs[:, 1]]
                d -= np.round(d)
                touch = np.hypot(d[:, 0], d[:, 1]) < r[pairs].sum(axis=1)
                pairs = pairs[touch]
                if len(pairs) == 0:
                    break
                m = len(volume)
                graph = coo_matrix((np.ones(len(pairs)),
                                    (pairs[:, 0], pairs[:, 1])), shape=(m, m))
                label = connected_components(graph, directed=False)[1]
                first = np.unique(label, return_index=True)[1]
                shift = pos - pos[first][label]
                shift -= np.round(shift)
                merged = np.bincount(label, volume)
                move = np.stack([np.bincount(label, volume * shift[:, k])
                                 / merged for k in (0, 1)], axis=1)
                pos = ((pos[first] + move) % 1.0) % 1.0
                volume = merged
        survivors.append(len(volume) / count)
    return survivors


# Ingredient tests: cluster equilibrium and adatom profile.
bond_factor = 8.0
enumerated = trimer_ratio(1e-5, bond_factor)
shapes = 6
assert abs(enumerated / (shapes * bond_factor**2) - 1) < 0.01
print(f"trimer shapes per site, enumerated: {enumerated/bond_factor**2:.3f}")
worst = max(abs(finite_volume_moment(Z, i + 1) / cell_moment(Z, i + 1) - 1)
            for Z in (0.05, 0.2) for i in (0, 1, 3))
assert worst < 2e-3
print(f"cell integrals, largest relative difference: {worst:.1e}")

# Scaling test: bare-surface kinetics against the derived law.
s_half = 2 * PI / 3
for i in (1, 2, 3):
    low, high = 1e9, 1e11
    n_low, _ = full_kinetics(i, low, 10.0, 0.4, s_half)
    n_high, Z_high = full_kinetics(i, high, 10.0, 0.4, s_half)
    slope = np.log(n_low / n_high) / np.log(high / low)
    Z_star = peak_coverage(i)
    quotient = n_high / peak_density(i, high, 10.0, 0.4, s_half)
    print(f"i={i}: exponent kinetics {slope:.4f}, law {i/(i+2.5):.4f}")
    print(f"i={i}: Z* {Z_star:.4f}, kinetics Z {Z_high:.4f}, "
          f"density kinetics/law {quotient:.4f}")
    assert abs(slope - i / (i + 2.5)) < 0.005
    assert abs(quotient - 1) < 0.02 and abs(Z_high / Z_star - 1) < 0.02
flat = [full_kinetics(1, q, 10.0, 0.4, s_half, True)[0] for q in (1e9, 1e11)]
flat_slope = np.log(flat[0] / flat[1]) / np.log(100)
assert abs(flat_slope - 1 / 3) < 0.01
print(f"fixed-height islands, i=1: exponent {flat_slope:.4f}")

# Worked example: rough values in the regime of Ge islands on Si(001).
i, T = 3, 800.0
a, omega_nm = 0.384, 0.0226
attempt, E_d, bond, E_des = 1e13, 0.70, 0.60, 3.0
flux_ml, sigma_i, aspect = 0.05, 3.0, 0.40
modulus, misfit = 140e9, 0.042
kB = constants.k / constants.e
kT = kB * T
E_i = 2 * bond
s = PI * aspect * (3 + aspect**2) / 6
omega = omega_nm / a**3


def parameters(temperature):
    beta = 1 / (kB * temperature)
    ratio = attempt / 4 * np.exp(-E_d * beta) / flux_ml
    return ratio, sigma_i * shapes * np.exp(E_i * beta)


ratio, K = parameters(T)
n = peak_density(i, ratio, K, omega, s)
n_fine = peak_density(i, ratio, K, omega, s, 80)
n_kin, Z_kin = full_kinetics(i, ratio, K, omega, s)
assert abs(n_fine / n - 1) < 1e-3 and abs(n_kin / n - 1) < 0.03
Z = peak_coverage(i)
radius = a * np.sqrt(Z / (PI * n))
dose_nm = n / a**2 * s * radius**3
dose_ml = dose_nm * a**2 / omega_nm
print(f"T {T:.0f} K, kT {kT:.5f} eV, flux {flux_ml} atoms/site/s")
print(f"site spacing {a} nm, atomic volume {omega_nm} nm^3")
print(f"attempt rate {attempt:.0e} 1/s, diffusion barrier {E_d:.2f} eV")
print(f"bond {bond:.2f} eV, E_i {E_i:.2f} eV, sigma_i {sigma_i:.0f}")
print(f"height/radius {aspect:.2f}, shape factor s {s:.4f}")
print(f"D {ratio*flux_ml*a**2:.3e} nm^2/s, D/(F a^4) {ratio:.3e}")
print(f"K/a^4 {K:.3e}, G_i(Z*) {cell_moment(Z, i+1):.4f}")
print(f"maximum density {n/a**2:.3e} nm^-2 = {n/a**2*1e14:.3e} cm^-2")
print(f"bare-surface kinetics / formula {n_kin/n:.4f}")
print(f"relative shift on doubling quadrature {n_fine/n-1:.1e}")
print(f"radius {radius:.2f} nm, height {aspect*radius:.2f} nm")
print(f"dose at maximum {dose_nm:.3f} nm = {dose_ml:.2f} atoms/site")
print(f"time at maximum {dose_ml/flux_ml:.1f} s")
print(f"density factor for tenfold flux {10**(i/(i+2.5)):.3f}")

# Activation energy from kinetics at two temperatures.
T1, T2 = 780.0, 820.0
n1, n2 = (full_kinetics(i, *parameters(t), omega, s)[0] for t in (T1, T2))
slope_T = np.log(n1 / n2) / (1 / (kB * T1) - 1 / (kB * T2))
law_T = (E_i + i * E_d) / (i + 2.5)
assert abs(slope_T - law_T) < 0.01
print(f"activation energy: kinetics {slope_T:.4f} eV, law {law_T:.4f} eV")

# Coalescence law against simulated growing and merging islands.
few, many = merging_simulation(20000, (0.02, Z), 7)
model_few, model_many = ((1 - 2 * q / 3)**3 for q in (0.02, Z))
assert abs((1 - few) / (1 - model_few) - 1) < 0.15
print(f"merged fraction at Z=0.02: simulated {1-few:.4f}, "
      f"law {1-model_few:.4f}")
print(f"merged fraction at Z*: simulated {1-many:.4f}, law {1-model_many:.4f}")
loss_factor = np.log(many) / np.log(model_many)
print(f"density factor from this difference, estimate "
      f"{loss_factor**(-1/(i+2.5)):.3f}")

# Sizes of neglected effects for the example's own numbers.
adatoms = cell_moment(Z, 1) / (4 * PI * ratio * n)
free_density = adatoms / (1 - Z)
capture = sigma_i * ratio * flux_ml * free_density
decay3 = 2 * attempt * np.exp(-(E_d + bond) / kT)
decay4 = 4 * attempt * np.exp(-(E_d + 2 * bond) / kT)
assert decay4 < capture < decay3
strain = modulus * misfit**2 * omega_nm * 1e-27 / constants.e
equilibrium = np.exp(-(2 * bond - strain) / kT)
desorbed = adatoms * attempt * np.exp(-E_des / kT) / flux_ml
assert desorbed < 0.01
print(f"adatom density on free area {free_density/a**2:.3e} nm^-2")
print(f"rates: capture {capture:.3e}, rough trimer decay {decay3:.3e}, "
      f"tetramer decay {decay4:.3e} 1/s")
print(f"desorption barrier {E_des:.1f} eV, desorbed fraction {desorbed:.1e}")
print(f"detachment: equilibrium/actual adatoms {equilibrium/free_density:.3f}")
print(f"biaxial modulus {modulus/1e9:.0f} GPa, misfit {misfit:.3f}, "
      f"strain energy {strain:.4f} eV/atom")
print(f"density factor, fully strained nucleus "
      f"{np.exp(-i*strain/((i+2.5)*kT)):.3f}")
print(f"density factor, effective D ten times lower {10**(i/(i+2.5)):.3f}")
print(f"density factor, diffusion barrier +0.10 eV "
      f"{np.exp(i*0.10/((i+2.5)*kT)):.3f}")
hot = peak_density(i, *parameters(T + 10), omega, s)
print(f"density factor, temperature +10 K {hot/n:.3f}")
print("every check passed")
```

Running it gives:

```
trimer shapes per site, enumerated: 6.000
cell integrals, largest relative difference: 1.3e-05
i=1: exponent kinetics 0.2852, law 0.2857
i=1: Z* 0.1213, kinetics Z 0.1214, density kinetics/law 0.9996
i=2: exponent kinetics 0.4445, law 0.4444
i=2: Z* 0.0679, kinetics Z 0.0679, density kinetics/law 1.0001
i=3: exponent kinetics 0.5465, law 0.5455
i=3: Z* 0.0413, kinetics Z 0.0412, density kinetics/law 1.0008
fixed-height islands, i=1: exponent 0.3293
T 800 K, kT 0.06894 eV, flux 0.05 atoms/site/s
site spacing 0.384 nm, atomic volume 0.0226 nm^3
attempt rate 1e+13 1/s, diffusion barrier 0.70 eV
bond 0.60 eV, E_i 1.20 eV, sigma_i 3
height/radius 0.40, shape factor s 0.6618
D 1.435e+07 nm^2/s, D/(F a^4) 1.946e+09
K/a^4 6.530e+08, G_i(Z*) 14.6495
maximum density 3.432e-04 nm^-2 = 3.432e+10 cm^-2
bare-surface kinetics / formula 0.9946
relative shift on doubling quadrature -6.7e-16
radius 6.19 nm, height 2.48 nm
dose at maximum 0.054 nm = 0.35 atoms/site
time at maximum 7.0 s
density factor for tenfold flux 3.511
activation energy: kinetics 0.5964 eV, law 0.6000 eV
merged fraction at Z=0.02: simulated 0.0394, law 0.0395
merged fraction at Z*: simulated 0.0842, law 0.0804
density factor from this difference, estimate 0.991
adatom density on free area 1.011e-05 nm^-2
rates: capture 4.350e+02, rough trimer decay 1.292e+05, tetramer decay 4.291e+01 1/s
desorption barrier 3.0 eV, desorbed fraction 3.6e-11
detachment: equilibrium/actual adatoms 0.031
biaxial modulus 140 GPa, misfit 0.042, strain energy 0.0348 eV/atom
density factor, fully strained nucleus 0.759
density factor, effective D ten times lower 3.511
density factor, diffusion barrier +0.10 eV 2.206
density factor, temperature +10 K 0.898
every check passed
```
